# The critical fraction of fast boundaries in a hexagonal columnar film: a program that tests the result

```python
# RESULT UNDER TEST: independently placed fast boundaries on a honeycomb of
# grain boundaries form an unbounded lateral path above the fraction
#     p_c = 1 - 2 sin(pi/18), the root in (0,1) of p^3 - 3 p^2 + 1 = 0.
# p: probability that a boundary is fast; q = 1-p: probability that it is slow.
# Grains are hexagons whose centres form a triangular lattice (the dual).
# With every boundary fast, lateral D_eff = D_fast * boundary_width / grain_width.
# Finite films are rhombi with n x n grain centres; the left and right sides
# are the terminals of fast paths, the bottom and top rows those of slow chains.
from itertools import product
import numpy as np
import sympy as sp
from scipy.constants import k as boltzmann, e as charge
from scipy.sparse import coo_matrix
from scipy.sparse.csgraph import connected_components
from scipy.sparse.linalg import spsolve

rng = np.random.default_rng(18)


def cluster_labels(count, edges, state):
    labels = list(range(count))
    for (a, b), is_open in zip(edges, state):
        if is_open and labels[a] != labels[b]:
            old, new = labels[a], labels[b]
            labels = [new if x == old else x for x in labels]
    return labels


def terminal_law(count, edges, terminals, p):
    """Probability of every way in which the terminals can be joined."""
    law = {}
    for state in product((0, 1), repeat=len(edges)):
        labels = cluster_labels(count, edges, state)
        seen = [labels[t] for t in terminals]
        key = tuple(seen.index(x) for x in seen)
        opened = sum(state)
        weight = p**opened * (1 - p)**(len(edges) - opened)
        law[key] = law.get(key, 0) + weight
    return law


# --- one star against one triangle, by symbolic enumeration ---
p = sp.symbols("p")
star = terminal_law(4, [(0, 3), (1, 3), (2, 3)], range(3), p)
triangle = terminal_law(3, [(0, 1), (1, 2), (2, 0)], range(3), 1 - p)
mismatch = {key: sp.expand(star[key] - triangle[key]) for key in star}
all_joined, none_joined = (0, 0, 0), (0, 1, 2)
assert set(star) == set(triangle)
for key in star:
    if key not in (all_joined, none_joined):
        assert mismatch[key] == 0
assert sp.expand(mismatch[all_joined] + mismatch[none_joined]) == 0
roots = [complex(r) for r in sp.Poly(mismatch[all_joined], p).nroots(n=18)]
inside = [r.real for r in roots if abs(r.imag) < 1e-12 and 0 < r.real < 1]
assert len(inside) == 1
p_root = inside[0]
p_formula = 1 - 2*np.sin(np.pi/18)
assert abs(p_root - p_formula) < 1e-13

# --- three stars joined in a loop, against three triangles ---
corners = [(0, 1, 3), (1, 2, 4), (3, 4, 5)]
star_edges = [(t, 6 + c) for c, tri in enumerate(corners) for t in tri]
triangle_edges = [pair for a, b, c in corners
                  for pair in ((a, b), (b, c), (c, a))]


def patch_difference(value):
    first = terminal_law(9, star_edges, range(6), value)
    second = terminal_law(6, triangle_edges, range(6), 1 - value)
    return max(abs(first.get(key, 0) - second.get(key, 0))
               for key in set(first) | set(second))


patch_at_root = patch_difference(p_root)
patch_away = patch_difference(0.60)
assert patch_at_root < 1e-12 and patch_away > 1e-3

# --- growth-rate identity used to prove that the threshold is sharp ---
# Origin 0 lies on a hexagon; vertex 6 stands for the distant boundary.
ring_edges = [(i, (i + 1) % 6) for i in range(6)] + [(i, 6) for i in range(6)]
outcomes = []
for state in product((0, 1), repeat=12):
    labels = cluster_labels(7, ring_edges, state)
    cut_off = frozenset(v for v in range(6) if labels[v] != labels[6])
    outcomes.append((sum(state), cut_off))


def reach(value):
    return sum(value**m * (1 - value)**(12 - m)
               for m, cut_off in outcomes if 0 not in cut_off)


def exit_sum(region, value):
    """value * sum over leaving bonds of P(origin joined to inner end)."""
    inner = [e for e in ring_edges if e[0] in region and e[1] in region]
    leaving = [a if a in region else b for a, b in ring_edges
               if (a in region) != (b in region)]
    total = 0.0
    for state in product((0, 1), repeat=len(inner)):
        labels = cluster_labels(7, inner, state)
        m = sum(state)
        weight = value**m * (1 - value)**(len(inner) - m)
        total += weight * sum(labels[x] == labels[0] for x in leaving)
    return value * total


value, step = 0.6, 1e-5
rate_direct = (reach(value + step) - reach(value - step)) / (2*step)
region_law = {}
for m, cut_off in outcomes:
    if 0 in cut_off:
        weight = value**m * (1 - value)**(12 - m)
        region_law[cut_off] = region_law.get(cut_off, 0) + weight
rate_identity = sum(w * exit_sum(s, value) for s, w in region_law.items())
rate_identity /= value * (1 - value)
assert abs(rate_direct - rate_identity) < 1e-7


# --- finite columnar films ---
def columnar_film(n):
    """Junction pair and grain pair belonging to each boundary."""
    m = n - 1
    left, right = 2*m*m, 2*m*m + 1

    def up(i, j):
        return i*m + j

    def down(i, j):
        return m*m + i*m + j

    def grain(i, j):
        return i*n + j

    rows = []
    for i in range(n):
        for j in range(n):
            if i < m and 0 < j < m:
                rows.append((up(i, j), down(i, j - 1),
                             grain(i, j), grain(i + 1, j)))
            if j < m:
                a = up(i, j) if i < m else right
                b = down(i - 1, j) if i > 0 else left
                rows.append((a, b, grain(i, j), grain(i, j + 1)))
            if i < m and j < m:
                rows.append((up(i, j), down(i, j),
                             grain(i + 1, j), grain(i, j + 1)))
    return np.array(rows), left, right


def joined(a, b, count, source, target):
    graph = coo_matrix((np.ones(len(a)), (a, b)), shape=(count, count))
    labels = connected_components(graph.tocsr(), directed=False)[1]
    return labels[source] == labels[target]


def film_threshold(film, marks):
    """Smallest p at which boundaries with mark < p join left and right."""
    rows, left, right = film
    low, high = 0.0, 1.0
    for _ in range(13):
        middle = (low + high) / 2
        fast = marks < middle
        if joined(rows[fast, 0], rows[fast, 1], right + 1, left, right):
            high = middle
        else:
            low = middle
    return (low + high) / 2


# Either a fast path crosses or a slow chain of grains cuts it, never both.
n_small = 9
rows, left, right = columnar_film(n_small)
bottom, top = n_small**2, n_small**2 + 1
bottom_row = np.arange(n_small) * n_small
top_row = bottom_row + n_small - 1
duality_trials, fast_crossings = 400, 0
for _ in range(duality_trials):
    fast = rng.random(len(rows)) < p_root
    path = joined(rows[fast, 0], rows[fast, 1], right + 1, left, right)
    a = np.concatenate([rows[~fast, 2], bottom_row, top_row])
    b = np.concatenate([rows[~fast, 3], np.full(n_small, bottom),
                        np.full(n_small, top)])
    chain = joined(a, b, top + 1, bottom, top)
    assert path != chain
    fast_crossings += int(path)
assert 0 < fast_crossings < duality_trials

# Thresholds of random films, found without the star-triangle relation.
samples = 240
thresholds = {}
for n in (16, 64):
    film = columnar_film(n)
    thresholds[n] = np.array([film_threshold(film, rng.random(len(film[0])))
                              for _ in range(samples)])
mean = {n: t.mean() for n, t in thresholds.items()}
spread = {n: t.std(ddof=1) for n, t in thresholds.items()}
error = {n: spread[n] / np.sqrt(samples) for n in thresholds}
# 0.002 allows for the shift caused by the edges of a 64-grain film.
assert abs(mean[64] - p_root) < 4*error[64] + 0.002
assert spread[16] > 1.8 * spread[64]
crossing = {(n, x): np.mean(thresholds[n] < x)
            for n in thresholds for x in (0.60, 0.70)}
assert crossing[64, 0.60] < crossing[16, 0.60]
assert crossing[64, 0.70] > crossing[16, 0.70]

# Correlated boundaries: grains of one texture component (fraction x) share
# nearly their full orientation, not just the film normal, so boundaries
# between them are slow; every other boundary is taken as fast.
film = columnar_film(32)
texture_limits, fast_at_half = [], []
for _ in range(samples):
    grain_mark = rng.random(32*32)
    larger = np.maximum(grain_mark[film[0][:, 2]], grain_mark[film[0][:, 3]])
    texture_limits.append(1 - film_threshold(film, 1 - larger))
    fast_at_half.append(np.mean(larger >= 0.5))
texture_mean = np.mean(texture_limits)
texture_error = np.std(texture_limits, ddof=1) / np.sqrt(samples)
correlated_fraction = np.mean(fast_at_half)
assert abs(texture_mean - 0.5) < 4*texture_error + 1e-4
assert abs(correlated_fraction - (1 - 0.5**2)) < 0.01


# --- steady lateral transport ---
def film_conductance(film, bond_values):
    """Conductance from dissipation at unit difference between terminals."""
    rows, left, right = film
    a, b = rows[:, 0], rows[:, 1]
    # The film edge cuts a terminal boundary at its midpoint.
    g = np.where((a >= left) | (b >= left), 2*bond_values, bond_values)
    size = right + 1
    matrix = coo_matrix((np.concatenate([g, g, -g, -g]),
                         (np.concatenate([a, b, a, b]),
                          np.concatenate([a, b, b, a]))),
                        shape=(size, size)).tocsc()
    level = np.zeros(size)
    level[left] = 1.0
    source = -matrix[:left, left].toarray().ravel()
    level[:left] = spsolve(matrix[:left, :left], source)
    return np.sum(g * (level[a] - level[b])**2)


grain_nm, width_nm, thickness_nm = 50.0, 0.5, 200.0
temperature, hours = 500.0, 10.0
seconds = hours * 3600
edge_nm = grain_nm / np.sqrt(3)
prefactor_boundary, prefactor_lattice = 1e-2, 1.0      # cm2/s
barrier_fast, barrier_slow, barrier_lattice = 0.9, 1.6, 2.2   # eV
thermal_ev = boltzmann * temperature / charge
d_fast = prefactor_boundary * np.exp(-barrier_fast / thermal_ev)
d_slow = prefactor_boundary * np.exp(-barrier_slow / thermal_ev)
d_lattice = prefactor_lattice * np.exp(-barrier_lattice / thermal_ev)


def length_nm(diffusivity):
    return np.sqrt(diffusivity * seconds) * 1e7


film = columnar_film(64)
bond_count = len(film[0])
# A rhombus of an isotropic sheet has conductance equal to its conductivity.
full_conductance = film_conductance(film, np.ones(bond_count))
d_all_network = full_conductance * d_fast * width_nm / edge_nm
d_all_formula = d_fast * width_nm / grain_nm
assert abs(d_all_network / d_all_formula - 1) < 0.01
d_effective = {}
for fraction in (0.55, 0.75):
    values = []
    for _ in range(9):
        fast = rng.random(bond_count) < fraction
        values.append(film_conductance(film, np.where(fast, 1.0,
                                                      d_slow / d_fast)))
    d_effective[fraction] = np.median(values) * d_fast * width_nm / edge_nm
assert d_effective[0.55] < 1e-4 * d_all_formula
assert d_effective[0.75] > 2e-2 * d_all_formula

# Sizes of neglected effects.
lattice_shunt = d_lattice * edge_nm / (d_slow * width_nm)
leak_d = (edge_nm * 1e-7)**2 / seconds
leak_temperature = (barrier_slow * charge / boltzmann
                    / np.log(prefactor_boundary / leak_d))
face_d = d_effective[0.55] * thickness_nm / (2*width_nm)
assert length_nm(d_lattice) < width_nm / 2
assert length_nm(d_slow) < edge_nm and lattice_shunt < 0.1
film_side_um = 63 * grain_nm / 1000
film_span_um = film_side_um * np.sqrt(3) / 2
spread_hours = (film_span_um * 1e-4)**2 / d_fast / 3600

print("Star minus triangle, all joined:", mismatch[all_joined])
print(f"Critical fast fraction, root: {p_root:.10f}")
print(f"Critical fast fraction, sine formula: {p_formula:.10f}")
print(f"Critical slow fraction: {1 - p_root:.10f}")
print(f"Fast boundaries per junction at threshold: {3*p_root:.4f}")
print(f"Patch law difference at root: {patch_at_root:.1e}")
print(f"Patch law difference at p=0.60: {patch_away:.4f}")
print(f"Growth rate at p=0.6, direct: {rate_direct:.7f}")
print(f"Growth rate at p=0.6, identity: {rate_identity:.7f}")
print(f"Duality trials: {duality_trials}; fast crossings: {fast_crossings}")
print(f"Random films per size: {samples}")
for n in (16, 64):
    print(f"n={n}: mean threshold {mean[n]:.4f} +/- {error[n]:.4f}"
          f" (std. error), spread {spread[n]:.4f}")
    print(f"n={n}: crossing probability at p=0.60 {crossing[n, 0.60]:.3f},"
          f" at p=0.70 {crossing[n, 0.70]:.3f}")
print(f"Grain width: {grain_nm:.1f} nm; boundary edge: {edge_nm:.2f} nm")
print(f"Boundary width: {width_nm:.1f} nm; thickness: {thickness_nm:.0f} nm")
print(f"Temperature: {temperature:.0f} K; anneal: {hours:.0f} h")
print(f"Barriers fast, slow, lattice: {barrier_fast}, {barrier_slow},"
      f" {barrier_lattice} eV")
print(f"Prefactors boundary, lattice: {prefactor_boundary},"
      f" {prefactor_lattice} cm2/s")
print(f"D fast boundary: {d_fast:.3e} cm2/s")
print(f"D slow boundary: {d_slow:.3e} cm2/s")
print(f"D lattice: {d_lattice:.3e} cm2/s")
print(f"Diffusion length, fast boundary: {length_nm(d_fast):.0f} nm")
print(f"Diffusion length, slow boundary: {length_nm(d_slow):.2f} nm")
print(f"Diffusion length, lattice: {length_nm(d_lattice):.4f} nm")
print(f"Lateral D_eff, all fast, formula: {d_all_formula:.4e} cm2/s")
print(f"Lateral D_eff, all fast, network: {d_all_network:.4e} cm2/s")
for fraction in (0.55, 0.75):
    print(f"Lateral D_eff, p={fraction}, median of 9 films:"
          f" {d_effective[fraction]:.2e} cm2/s")
print(f"Film side, n=64: {film_side_um:.2f} um; span: {film_span_um:.2f} um")
print(f"Spreading time over span, all fast: {spread_hours:.2f} h")
print(f"Lattice shunt / slow-boundary conductance: {lattice_shunt:.4f}")
print(f"Slow length equals edge at: {leak_temperature:.0f} K")
print(f"Face D matching D_eff at p=0.55, upper bound: {face_d:.2e} cm2/s")
print(f"Critical texture fraction: {texture_mean:.4f}"
      f" +/- {texture_error:.4f} (std. error)")
print(f"Fast fraction at texture fraction 0.5: {correlated_fraction:.4f}")
print("checks complete")
```

Running it gives:

```
Star minus triangle, all joined: -p**3 + 3*p**2 - 1
Critical fast fraction, root: 0.6527036447
Critical fast fraction, sine formula: 0.6527036447
Critical slow fraction: 0.3472963553
Fast boundaries per junction at threshold: 1.9581
Patch law difference at root: 2.8e-17
Patch law difference at p=0.60: 0.1003
Growth rate at p=0.6, direct: 0.8922296
Growth rate at p=0.6, identity: 0.8922296
Duality trials: 400; fast crossings: 187
Random films per size: 240
n=16: mean threshold 0.6502 +/- 0.0027 (std. error), spread 0.0425
n=16: crossing probability at p=0.60 0.117, at p=0.70 0.887
n=64: mean threshold 0.6539 +/- 0.0010 (std. error), spread 0.0151
n=64: crossing probability at p=0.60 0.000, at p=0.70 1.000
Grain width: 50.0 nm; boundary edge: 28.87 nm
Boundary width: 0.5 nm; thickness: 200 nm
Temperature: 500 K; anneal: 10 h
Barriers fast, slow, lattice: 0.9, 1.6, 2.2 eV
Prefactors boundary, lattice: 0.01, 1.0 cm2/s
D fast boundary: 8.480e-12 cm2/s
D slow boundary: 7.460e-19 cm2/s
D lattice: 6.683e-23 cm2/s
Diffusion length, fast boundary: 5525 nm
Diffusion length, slow boundary: 1.64 nm
Diffusion length, lattice: 0.0155 nm
Lateral D_eff, all fast, formula: 8.4801e-14 cm2/s
Lateral D_eff, all fast, network: 8.4772e-14 cm2/s
Lateral D_eff, p=0.55, median of 9 films: 5.47e-20 cm2/s
Lateral D_eff, p=0.75, median of 9 films: 1.94e-14 cm2/s
Film side, n=64: 3.15 um; span: 2.73 um
Spreading time over span, all fast: 2.44 h
Lattice shunt / slow-boundary conductance: 0.0052
Slow length equals edge at: 591 K
Face D matching D_eff at p=0.55, upper bound: 1.09e-17 cm2/s
Critical texture fraction: 0.4971 +/- 0.0027 (std. error)
Fast fraction at texture fraction 0.5: 0.7508
checks complete
```
